# Why do constant-pressure and constant-volume formation parameters of a Frenkel pair differ if the free energies agree?

**Question**

I consider an oxygen Frenkel pair in a crystalline memory oxide: one oxygen ion leaves its lattice site and goes to an interstitial site of the same crystal. I can define the cost of the pair in two ways.

- At fixed volume $V$ and temperature $T$, I take the difference of Helmholtz energies, $f_V$, and from it an entropy $s_V$ and an energy $u_V$.
- At fixed pressure $P$ and temperature $T$, I take the difference of Gibbs energies, $g_P$, and from it an entropy $s_P$ and an enthalpy $h_P$.

In the second case the crystal can change its volume when the pair forms. I would expect this relaxation to enter all three quantities. Yet I have seen $g_P=f_V$ stated next to

$$s_P=s_V+\alpha_V Bv,\qquad h_P=u_V+T\alpha_V Bv ,$$

with $\alpha_V$ the volume expansivity, $B$ the isothermal bulk modulus and $v$ the defect volume. How can the free energies agree while the entropies do not? Which terms are dropped, and how large is the difference for a plausible set of parameters?

---

**Answer**

The relaxation changes the volume by an amount of order one, while the crystal has a volume of order $N$. The free energy is stationary with respect to volume at fixed pressure, so its first-order response to the relaxation vanishes. The entropy is not stationary, and its first-order response survives. The derivation below makes this quantitative.

## 1. Premises and definitions

Let the crystal contain $N$ formula units. The premises are:

1. The stress is hydrostatic, so $V$ is the one mechanical variable. Surface contributions are left out.
2. The perfect crystal has the Helmholtz energy $F_0(V,T)=N\varphi(\omega,T)$, where $\omega=V/N$ and $\varphi$ does not depend on $N$.
3. The crystal with one pair on specified sites has $F_1(V,T)=F_0(V,T)+f_V(V,T)$. Since the sites are specified, $f_V$ contains no configurational entropy.
4. Write $f_V(V,T)=\psi(\omega,T)$. The functions $\varphi$ and $\psi$ are smooth, and the derivatives of $\psi$ stay bounded as $N$ grows.
5. The perfect crystal is mechanically stable: $\partial^2\varphi/\partial\omega^2>0$.

A Frenkel pair conserves the number of ions of each kind, so no particle reservoir enters.

A prime denotes $\partial/\partial\omega$ at fixed $T$. The constant-volume parameters are

$$s_V=-\left(\frac{\partial f_V}{\partial T}\right)_V,\qquad u_V=f_V+Ts_V .$$

They are the differences in entropy and internal energy between the two crystals at equal $V$ and $T$.

For $j=0$ and $j=1$, let $V_j(P,T)$ be the equilibrium volume, at which $(\partial F_j/\partial V)_T=-P$. The Gibbs energies and the constant-pressure parameters are

$$G_j(P,T)=F_j(V_j,T)+PV_j,\qquad g_P=G_1-G_0,$$

$$s_P=-\left(\frac{\partial g_P}{\partial T}\right)_P,\qquad v_P=\left(\frac{\partial g_P}{\partial P}\right)_T,\qquad h_P=g_P+Ts_P .$$

The material coefficients belong to the perfect crystal:

$$B=-V\left(\frac{\partial P}{\partial V}\right)_T=\omega\varphi'',\qquad \alpha_V=\frac1V\left(\frac{\partial V}{\partial T}\right)_P .$$

Finally, define

$$v=-\frac{V}{B}\left(\frac{\partial f_V}{\partial V}\right)_T .$$

For now $v$ is a label; step 2 shows that it is the relaxation volume.

One convention matters for the comparison. The constant-volume quantities are evaluated at $V=V_0(P,T)$, the volume that the perfect crystal has at the pressure in question. Both sets of parameters then refer to the same initial state.

## 2. The volume change

Let $\omega_0=V_0/N$ and $\omega_1=V_1/N$. The two equilibrium conditions are

$$\varphi'(\omega_0)=-P,\qquad \varphi'(\omega_1)+\frac1N\psi'(\omega_1)=-P .$$

The second differs from the first by a term of order $1/N$. Because $\varphi''>0$, the implicit function theorem gives a solution $\omega_1$ at a distance $\varepsilon=\omega_1-\omega_0$ of order $1/N$. Expanding the second condition about $\omega_0$ and subtracting the first yields

$$\varphi''\varepsilon+\frac{\psi'}{N}=O(N^{-2}),\qquad \varepsilon=-\frac{\psi'}{N\varphi''}+O(N^{-2}),$$

where all derivatives are now taken at $\omega_0$.

The label $v$ can be written in the same variables. With $\partial f_V/\partial V=\psi'/N$ and $B=\omega_0\varphi''$,

$$v=-\frac{N\omega_0}{\omega_0\varphi''}\,\frac{\psi'}{N}=-\frac{\psi'}{\varphi''} .$$

Therefore

$$V_1-V_0=N\varepsilon=v+O(1/N).$$

The volume change of the whole crystal stays finite as $N$ grows, although the change per formula unit goes to zero. A positive $v$ means that $f_V$ falls when the crystal is expanded at fixed temperature.

## 3. The free energies agree

Insert the definitions into $g_P$:

$$g_P=N\left[\varphi(\omega_1)-\varphi(\omega_0)+P\varepsilon\right]+\psi(\omega_1).$$

Expand the bracket to second order in $\varepsilon$:

$$N\left[(\varphi'+P)\varepsilon+\tfrac{1}{2}\varphi''\varepsilon^2+O(\varepsilon^3)\right].$$

The linear term vanishes because $\varphi'(\omega_0)=-P$. With $\varepsilon=v/N+O(N^{-2})$, what remains is

$$\frac{1}{2}\,\frac{\varphi''v^2}{N}+O(N^{-2}).$$

The last term of $g_P$ is expanded in the same way. Using $\psi'=-\varphi''v$,

$$\psi(\omega_1)=\psi(\omega_0)+\psi'\varepsilon+O(N^{-2})=f_V-\frac{\varphi''v^2}{N}+O(N^{-2}).$$

The first contribution is the elastic energy spent on the perfect crystal, together with the work against $P$. The second is the reduction of the defect energy by relaxation, and it is twice as large with the opposite sign. Since $\varphi''/N=B/V$, the sum is

$$\boxed{\,g_P=f_V-\frac{1}{2}\,\frac{Bv^2}{V}+O(N^{-2})\,}$$

As $V$ is proportional to $N$, the correction is of order $1/N$. To leading order $g_P=f_V$. The minus sign reflects the minimum property of equilibrium: relaxation at fixed pressure lowers the free energy.

## 4. The entropies differ

First express $s_P$ through the entropies $S_j=-(\partial F_j/\partial T)_V$ of the two crystals. Differentiating $G_j$ at fixed $P$ gives

$$\left(\frac{\partial G_j}{\partial T}\right)_P=\left(\frac{\partial F_j}{\partial T}\right)_V+\left[\left(\frac{\partial F_j}{\partial V}\right)_T+P\right]\left(\frac{\partial V_j}{\partial T}\right)_P=-S_j(V_j,T),$$

because the square bracket is zero at equilibrium. Hence $s_P=S_1(V_1,T)-S_0(V_0,T)$. The same argument for the pressure derivative gives $v_P=V_1-V_0$, so $v_P=v$ to leading order.

Now add and subtract $S_0(V_1,T)$:

$$s_P=\left[S_1(V_1,T)-S_0(V_1,T)\right]+\left[S_0(V_1,T)-S_0(V_0,T)\right].$$

The first bracket is $s_V$ at volume $V_1$. Since $s_V=-\partial\psi/\partial T$ is a smooth function of $\omega$ with bounded derivatives, moving from $\omega_1$ to $\omega_0$ changes it by $O(1/N)$.

The second bracket is the entropy that the host crystal gains on being expanded by $V_1-V_0$. The function $S_0$ equals $N$ times a function of $\omega$, so its second-order Taylor term is of order $N\varepsilon^2$, which is $O(1/N)$. The first-order term gives

$$S_0(V_1,T)-S_0(V_0,T)=\left(\frac{\partial S_0}{\partial V}\right)_T v+O(1/N).$$

The mixed second derivatives of $F_0$ are equal, which is the Maxwell relation

$$\left(\frac{\partial S_0}{\partial V}\right)_T=\left(\frac{\partial P}{\partial T}\right)_V .$$

To evaluate the right-hand side, regard $P$ as a function of $V$ and $T$, and move along a path of constant pressure:

$$0=\left(\frac{\partial P}{\partial T}\right)_V+\left(\frac{\partial P}{\partial V}\right)_T\left(\frac{\partial V}{\partial T}\right)_P=\left(\frac{\partial P}{\partial T}\right)_V-\frac BV\,\alpha_V V .$$

Thus $(\partial P/\partial T)_V=\alpha_V B$, and

$$\boxed{\,s_P=s_V+\alpha_V Bv+O(1/N)\,}$$

This answers the apparent paradox. The equality $g_P=f_V$ holds at matching states, $V=V_0(P,T)$. Differentiating at fixed $P$ moves $V_0$ along the thermal expansion curve, while differentiating at fixed $V$ does not. Two functions with equal values at matching states can have different temperature derivatives when different variables are held fixed. Indeed, the chain rule applied to the leading term gives the same result:

$$-\left(\frac{\partial f_V}{\partial T}\right)_P=s_V-\left(\frac{\partial f_V}{\partial V}\right)_T\alpha_V V=s_V+\alpha_V Bv .$$

## 5. Enthalpy and energy

Combine the two boxed results with the definitions:

$$h_P=g_P+Ts_P=f_V+Ts_V+T\alpha_V Bv+O(1/N),$$

and therefore

$$\boxed{\,h_P=u_V+T\alpha_V Bv+O(1/N)\,}$$

The energy balance confirms this, including at nonzero pressure. From $dU_0=T\,dS_0-P\,dV$ at fixed temperature,

$$\left(\frac{\partial U_0}{\partial V}\right)_T=T\alpha_V B-P .$$

The internal energy change at constant pressure is thus $u_V+(T\alpha_V B-P)v$ to leading order. The enthalpy change contains the additional work $Pv$, which cancels the term $-Pv$. No separate pressure term remains in the relation between $h_P$ and $u_V$.

The extra enthalpy is $T$ times the extra entropy. The two cancel in $h_P-Ts_P$, which is why the free energy does not show them.

## 6. What an Arrhenius slope gives

Let $n$ noninteracting pairs be distributed over $N_s$ oxygen sites and $N_i$ interstitial sites. Vacancies and interstitials are placed independently, in

$$W_n=\binom{N_s}{n}\binom{N_i}{n}$$

ways. The Helmholtz energy is $F_0+nf_V-k_BT\ln W_n$. Since $W_n$ does not depend on volume, the expansion of step 3 applies with $f_V$ replaced by $nf_V$. Without the configurational term, the Gibbs energy changes by

$$nf_V-\frac{1}{2}\,\frac{n^2Bv^2}{V}$$

plus terms of higher order in $n/N$. The cost of one more pair is therefore $f_V$ up to terms of order $n/N$. In the dilute limit the same free energy governs the population at fixed $P$ and at fixed $V$.

At equilibrium, adding one more pair leaves the total free energy unchanged to leading order. The ratio of successive binomial coefficients gives

$$g_P=k_BT\ln\frac{W_{n+1}}{W_n}=k_BT\ln\frac{(N_s-n)(N_i-n)}{(n+1)^2}.$$

For $1\ll n\ll N_s,N_i$ this becomes

$$K\equiv\frac{n^2}{N_sN_i}=e^{-g_P/k_BT}=e^{-f_V/k_BT}.$$

The slopes follow from $\partial(g/T)/\partial(1/T)=g-T\,\partial g/\partial T$, with the appropriate variable held fixed:

$$-k_B\left(\frac{\partial\ln K}{\partial(1/T)}\right)_P=h_P,\qquad -k_B\left(\frac{\partial\ln K}{\partial(1/T)}\right)_V=u_V .$$

The value of $K$ at a given state is common to both descriptions, but its temperature dependence is not. For positive $\alpha_V$ and $v$, the constant-pressure slope is the larger one.

The argument carries over to the activation parameters of a jump. Let the initial state and the saddle-point state each have a Helmholtz energy of the form $F_0+f$ that satisfies the premises. Apply the boxed relations to each state and subtract. With superscript $m$ for saddle minus initial state,

$$g_P^m=f_V^m,\quad s_P^m=s_V^m+\alpha_V Bv^m,\quad h_P^m=u_V^m+T\alpha_V Bv^m,$$

where $v^m=-(V/B)(\partial f_V^m/\partial V)_T$ is the activation volume of the jump.

## 7. A model that can be solved in closed form

A harmonic dependence on volume makes each term visible. Take

$$\varphi=\tfrac{1}{2}\kappa(\omega-\omega_r)^2-bT(\omega-\omega_r)-CT\ln(T/\theta),$$

$$\psi=e-\sigma T-\lambda(\omega-\omega_r),$$

with positive constants $\kappa,b,C,\theta,e,\sigma,\lambda$ and reference volume $\omega_r$. The equilibrium conditions are linear:

$$\omega_0=\omega_r+\frac{bT-P}{\kappa},\qquad \omega_1=\omega_0+\frac{\lambda}{N\kappa}.$$

They give $B=\kappa\omega_0$, $\alpha_V=b/(\kappa\omega_0)$ and $v=\lambda/\kappa$, so that $\alpha_V B=b$. Substitution into the Gibbs energies yields, without further approximation,

$$g_P=e-\sigma T-\frac{\lambda(bT-P)}{\kappa}-\frac{\lambda^2}{2\kappa N}.$$

The first three terms are $f_V$ at $\omega_0$; the last is $-\frac{1}{2}Bv^2/V$. Differentiation at fixed $P$ gives

$$s_P=\sigma+\frac{b\lambda}{\kappa}=s_V+\alpha_V Bv .$$

The derivative with respect to $P$ is $\lambda/\kappa=v$, as required. The term $b\lambda/\kappa$ comes from the thermal shift of $\omega_0$ and contains no factor $1/N$.

## 8. Numerical illustration: a model memory oxide

Consider an oxygen Frenkel pair in a model memory oxide at 1000 K and zero applied pressure. All material parameters are assumed:

| Quantity | Assumed value |
|---|---|
| bulk modulus $B$ | 200 GPa |
| volume expansivity $\alpha_V$ | 2 × 10⁻⁵ K⁻¹ |
| defect volume $v$ | 10 Å³ |
| formation enthalpy $h_P$ | 5 eV |
| formation entropy $s_P$ | 5 $k_B$ |

The entropy of expanding the host by one defect volume is

$\alpha_V Bv=$ 2.90 $k_B$.

Multiplication by the temperature gives the enthalpy shift

$T\alpha_V Bv=$ 0.250 eV.

The constant-volume parameters of the model are therefore

- $s_V=s_P-\alpha_V Bv=$ 2.10 $k_B$,
- $u_V=h_P-T\alpha_V Bv=$ 4.75 eV.

The free energy follows from either pair of parameters:

- $g_P=h_P-Ts_P=$ 4.57 eV,
- $f_V=u_V-Ts_V=$ 4.57 eV.

For the finite-size term, take a cube of the model crystal with an assumed edge of 10 nm. Then

$\frac{1}{2}Bv^2/V=$ 6.24 × 10⁻⁵ eV,

which is less than a thousandth of the enthalpy shift. In this model the local Arrhenius slope of $K$ is 5 eV at constant pressure and 4.75 eV at constant volume, although both descriptions give the same $K$ at the common state to leading order in $1/N$.